# Which directions let a hot electron clear an oxide barrier?

## Problem

Electrons in silicon move just below a flat interface with silicon dioxide. Each has a kinetic energy $E=4.0$ eV, measured from the silicon conduction-band edge. The oxide presents a barrier whose top lies $\Phi=3.1$ eV above the same edge. The electrons are therefore below the oxide in position, while their energy lies above the top of the barrier.

Take the band to be parabolic and isotropic, with the same effective mass $m$ on both sides of the interface. All directions of motion are equally represented. Treat the motion classically and ignore collisions on the way to the interface. What fraction of all directions leads to emission into the oxide?

## A tempting solution

Only motion along the interface normal carries an electron over the barrier. The energy in that motion, $E_n$, can be anything from 0 (grazing motion) to 4.0 eV (motion along the normal). Emission needs more than 3.1 eV, so the favourable part of the range is

$$\frac{E-\Phi}{E}=\frac{4.0-3.1}{4.0}=0.225 .$$

Half of the electrons move away from the oxide, which leaves $0.225/2=0.1125$, or about 11 percent.

## Where it fails

The first sentence is right, and so is the factor of one half. The fault is the silent assumption that $E_n$ is spread evenly between 0 and $E$ when the directions are spread evenly over the sphere.

The mean value exposes it. An even spread would give a mean normal energy of $E/2$. But an isotropic set of velocities has equal mean squares along the three perpendicular axes, so each axis carries $E/3$ on average. Small normal energies must be more frequent than the tempting solution supposes. The correct distribution has to be derived from the directions themselves.

## Solution

**What the barrier acts on.** Let $z$ point along the normal from silicon into the oxide, and let $\theta$ be the angle between the velocity and $z$. In an isotropic parabolic band $E=\tfrac12 mv^2$, and this splits into

$$E=\tfrac12 m v_z^2+\tfrac12 m v_\parallel^2=E_n+E_\parallel .$$

Since $v_z=v\cos\theta$,

$$E_n=\tfrac12 mv^2\cos^2\theta=E\cos^2\theta .$$

The potential energy $U(z)$ of a flat interface depends on $z$ alone. It exerts no force parallel to the interface, so $v_\parallel$ and $E_\parallel$ stay constant. Conservation of total energy then makes $\tfrac12 mv_z^2+U(z)$ constant by itself. The electron passes the top if this constant exceeds $\Phi$, and otherwise turns back. However large $E_\parallel$ is, it cannot help. The two conditions for emission are

$$\cos\theta>0,\qquad E\cos^2\theta>\Phi .$$

With $\mu=\cos\theta$ they combine into

$$\mu>\mu_c=\sqrt{\Phi/E}=\sqrt{0.775}=0.8803 ,$$

so the velocity must lie within $\theta_c=28.3^\circ$ of the normal.

**How the directions are distributed.** Quantum states fill wavevector space evenly. In an isotropic band a surface of constant energy is a sphere, and a thin shell around it has the volume element $k^2\,dk\,d\Omega$. At fixed energy the probability of a direction is therefore $d\Omega/4\pi$, with $d\Omega=\sin\theta\,d\theta\,d\phi$. Integration over $\phi$ gives $2\pi\sin\theta\,d\theta$. Because $d\mu=-\sin\theta\,d\theta$, the probability of an interval of width $d\mu$ is

$$\frac{2\pi\,d\mu}{4\pi}=\frac{d\mu}{2},\qquad -1<\mu<1 .$$

It is the cosine that is evenly spread, not its square.

**The fraction.** Integrating over the emission cone,

$$f=\int_{\mu_c}^{1}\frac{d\mu}{2}=\frac{1-\mu_c}{2}=\frac12\left(1-\sqrt{\frac{\Phi}{E}}\right),\qquad E>\Phi ,$$

and $f=0$ for $E\le\Phi$. For the given values

$$f=\frac{1-0.8803}{2}=0.0598 .$$

**About 6 percent of all directions lead to emission.** The tempting answer is too large by the factor

$$\frac{(1-\mu_c^2)/2}{(1-\mu_c)/2}=1+\mu_c=1.88 .$$

**The same fault seen in energy.** Among the forward directions, $\mu$ is spread evenly from 0 to 1. With $\mu=\sqrt{E_n/E}$,

$$d\mu=\frac{dE_n}{2\sqrt{E\,E_n}} .$$

The density in $E_n$ falls as $1/\sqrt{E_n}$. At $E_n=E$ it is $1/(2E)$, half the value $1/E$ of an even spread. The window from 3.1 to 4.0 eV lies close to this upper end, which is why the wrong answer is nearly twice the right one.

## Three fractions that must be kept apart

The number depends on which electrons are counted.

1. **All directions:** $f=5.98$ percent.
2. **Directions pointing towards the oxide:** the emitted set is the same, but the reference set is halved, so the fraction is $2f=11.97$ percent.
3. **Electrons that strike the interface in a given time:** fast approach brings more arrivals. The arrival rate is proportional to $v_z$, hence to $\mu$, and

$$\frac{\int_{\mu_c}^{1}\mu\,d\mu}{\int_0^1\mu\,d\mu}=\frac{(1-\mu_c^2)/2}{1/2}=1-\frac{\Phi}{E}=22.5\ \text{percent}.$$

The third result is the 0.225 of the tempting solution. The weight $\mu\,d\mu$ is proportional to $d(\mu^2)$, hence to $dE_n$, so the normal energy of striking electrons is evenly spread. The assumption was right for arrivals and wrong for directions.

The third fraction is the one that enters a current. If $n$ electrons per volume have speed $v$ and isotropic directions, the number emitted per area and time is

$$\int_{\mu_c}^{1} n\,v\mu\,\frac{d\mu}{2}=\frac{nv}{4}\left(1-\frac{\Phi}{E}\right).$$

Multiplying $nv/4$ by $f$ would give a current too small by the factor $2(1+\mu_c)=3.76$. The factor 2 arises because $nv/4$ already excludes the backward directions and $f$ excludes them again; the factor $1+\mu_c$ arises because $f$ lacks the weight $\mu$.

**A test with trajectories.** Newton's equations were integrated for 89586 directions, taken from lattice points in a thin spherical shell of wavevector space. The barrier was a smooth rise of 3.1 eV, with its normal tilted against the lattice. The emitted share was 6.14 percent of all directions and 23.04 percent of the striking electrons, against 5.98 and 22.50 percent from the formulas. The tolerances were 0.25 and 0.8 percentage points. For independent random directions the first share would scatter by $\sqrt{0.0598\times0.9402/89586}$, or 0.08 percentage points, so the deviation of 0.16 is two such units. Most of it comes from the finite run time. An electron was counted as emitted if it was beyond the middle of the rise when the run stopped, and one with a normal energy slightly below the top lingers there before it turns back. Near the top of the rise used, $\Phi-U\approx\Phi e^{-z/w}$. Integrating $dz/v_z$ out to the turning point and back gives a time of about $2\pi w/\sqrt{2\varepsilon}$ for an electron short of the top by $\varepsilon$, in units where the mass is 1. With $w=0.2$ and about 6.4 units of time left after arrival, electrons with $\varepsilon$ below about 0.02 eV had not yet returned. Replacing 3.1 by 3.08 eV in the formulas gives 6.13 and 23.0 percent, close to the counted shares.

## Limits in energy

Just above threshold write $E=\Phi+\delta$ with $\delta\ll\Phi$. Then

$$\sqrt{\frac{\Phi}{E}}=\left(1+\frac{\delta}{\Phi}\right)^{-1/2}\approx1-\frac{\delta}{2\Phi},\qquad f\approx\frac{\delta}{4\Phi}.$$

The solid angle of the emission cone grows in proportion to the excess energy, and its opening angle as the square root. At 3.5 eV this estimate gives $0.4/12.4=3.2$ percent, and the full formula gives 2.94 percent.

Far above threshold $f$ tends to one half, since backward directions remain lost. The approach is slow: $f$ is 10.6 percent at 5 eV and 14.1 percent at 6 eV. To reach 25 percent requires $\sqrt{\Phi/E}=1/2$, or $E=4\Phi=12.4$ eV. This is a limit of the model only: a single parabolic band does not describe silicon at such an energy, and already at 4 eV it is a strong simplification, since the states at that energy belong to higher conduction bands and not to the band whose edge serves as the zero of energy.

## What the model leaves out

The following estimates change one ingredient at a time, with $E=4.0$ eV and, except for the image force, $\Phi=3.1$ eV held fixed. Material parameters are rough values for Si/SiO$_2$.

**Image force.** An electron in the oxide is attracted by the polarization it induces in the silicon. At distance $z$ this adds $-A/z$ to its energy, where

$$A=\frac{\epsilon_s-\epsilon_o}{\epsilon_s+\epsilon_o}\,\frac{e^2}{16\pi\epsilon_0\epsilon_o}.$$

The relative permittivities are about 12 for silicon ($\epsilon_s$) and about 2.2 for the oxide ($\epsilon_o$); the program uses 11.7 and 2.15, whose last digits have little effect on the result. The latter is the optical value, which assumes that the crossing is too fast for the ions to respond. Let an oxide field of 1 MV/cm pull the electron onward with force $F$. The energy $\Phi-Fz-A/z$ has its maximum where $-F+A/z^2=0$, so $z=\sqrt{A/F}\approx1.1$ nm. There the barrier is lowered by $2\sqrt{AF}\approx0.21$ eV, and $f$ rises to about 7.5 percent.

**Quantum transmission.** Electrons slightly below the top can tunnel, and electrons above it can be reflected. For a sharp step followed by a uniform field of 1 MV/cm, with mass $0.5\,m_0$ on both sides and no image force, tunnelling contributes 0.21 percent of all directions. Reflection cuts the over-barrier part from 5.98 to 4.34 percent. The sum is 4.55 percent, so in this case reflection outweighs tunnelling.

**Unequal and anisotropic masses.** A flat interface conserves the parallel wavevector $k_\parallel$. With a different mass $m_o$ in the oxide, the parallel energy changes on crossing, and the classical condition becomes

$$\frac{\hbar^2k_\parallel^2}{2m_o}<E-\Phi .$$

At fixed $E$ the normal energy needed in the silicon is then in general no longer $\Phi$, and if the silicon masses differ within the plane, it also depends on the direction of $k_\parallel$. Silicon has six ellipsoidal valleys, with masses of about $0.92\,m_0$ along the long axis and $0.19\,m_0$ across it. The scaled components $k_i/\sqrt{m_i}$ turn each ellipsoid into a sphere, on which states are again evenly spread; let $\vartheta$ be the polar angle there. In the two valleys whose long axis lies along the normal, $\hbar^2k_\parallel^2/2=0.19\,m_0E\sin^2\vartheta$. With $m_o=0.5\,m_0$ the condition reads

$$\sin^2\vartheta<\frac{0.5}{0.19}\times0.225=0.592 ,$$

and the share is $\tfrac12(1-\sqrt{1-0.592})=18.1$ percent. In the other four valleys the heavy mass lies in the plane, and averaging over the azimuth gives 7.5 percent. Here the wavevector is counted from the minimum of each valley. For these four valleys that is an extra assumption, because the minimum itself has a large parallel wavevector; conserving that as well would change their share. Equal filling of all six gives 11.0 percent. These are shares of states. In an ellipsoidal valley the velocity is in general not parallel to the wavevector, so evenly spread states do not mean evenly spread directions of motion, and a share of directions would have a different value. The ellipsoids describe silicon only near the band edge. Each minimum lies about 1.7 nm$^{-1}$ from the zone boundary, which the ellipsoid reaches at an energy of only about 0.12 eV. At 4 eV these shares are therefore extrapolations that show sensitivity to the masses and are not predictions.

**Non-parabolicity.** In the Kane form $\hbar^2k^2/2m=E(1+\alpha E)$, an electron of given energy has a larger wavevector than in a parabolic band. With $\alpha=0.5$ eV$^{-1}$ the right-hand side is $4.0\times3.0=12$ eV. If the band-edge mass equals the oxide mass, the condition on $k_\parallel$ becomes $12\sin^2\theta<0.9$, so $\sin^2\theta<0.075$ and $f=\tfrac12(1-\sqrt{0.925})=1.9$ percent. At 4 eV this form is itself an extrapolation, so the value shows sensitivity and is not a prediction.

**Temperature.** Raising $E$ by $kT=0.026$ eV, the value at 300 K, changes $f$ from 5.98 to 6.12 percent.

## Beside a real interface

A barrier near 3.1 eV is typical of electrons at the Si/SiO$_2$ interface, and 1 MV/cm is about a tenth of a rough breakdown field of 10 MV/cm. An energy of 4 eV is far from typical: in equilibrium at 300 K, with the Fermi level at the band edge, a state there is occupied with a probability of order $10^{-67}$. Such electrons must first gain energy, for example from a strong field.

Among the estimates above, the largest shifts come from giving up the single parabolic band with the oxide's mass. The two band-structure estimates move the answer in opposite directions, to 11.0 percent (counted by states) and to 1.9 percent. Both extrapolate band-edge forms to 4 eV. They are not bounds, and their shifts cannot simply be added. The 6 percent is thus the right answer for the stated model and not a prediction for a real interface, which would need the actual band structure at this energy. A gate current also requires the number of electrons at each energy, their actual spread of directions and their collisions near the interface. If the oxide field pushes electrons back towards the silicon, the potential keeps rising inside the oxide, and passing the interface no longer ensures that an electron reaches the gate.

The numerical output below lists the main values used here.

## Calculated quantities

```
Kinetic energy E: 4.0 eV
Barrier PHI: 3.1 eV
Ratio PHI/E: 0.775
Critical cosine: 0.8803
Critical angle: 28.32 degrees
Share of all directions, formula: 5.98 %
Share of all directions, trajectories: 6.14 %
Share of forward directions, formula: 11.97 %
Share of forward directions, trajectories: 12.28 %
Share of striking electrons, formula: 22.50 %
Share of striking electrons, trajectories: 23.04 %
Number of trajectories: 89586
Share of all directions at E = 3.0 eV: 0.00 %
Share of all directions at E = 3.5 eV: 2.94 %
Share of all directions at E = 5.0 eV: 10.63 %
Share of all directions at E = 6.0 eV: 14.06 %
Neglected effects, one at a time (rough Si/SiO2 parameters)
Oxide field: 1.0 MV/cm
Rough breakdown field: 10 MV/cm
Field / breakdown field: 0.10
Relative permittivity, oxide (optical): 2.15
Relative permittivity, silicon: 11.7
Image-force lowering: 0.215 eV
Distance of barrier top from interface: 1.07 nm
Share with image-force lowering: 7.54 %
Oxide mass: 0.50 m0
Transmission at normal energy 4 eV: 0.873
Tunnelling part (below barrier): 0.21 %
Over-barrier part after reflection: 4.34 %
Share with quantum transmission: 4.55 %
Silicon longitudinal mass: 0.92 m0
Silicon transverse mass: 0.19 m0
Share, 2 valleys with long axis normal: 18.07 %
Share, 4 valleys with long axis in plane: 7.52 %
Share, mean of six valleys: 11.04 %
Kane non-parabolicity: 0.50 1/eV
Share with Kane band, equal edge masses: 1.91 %
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Share at E + kT: 6.12 %
log10 of equilibrium occupation at E, Fermi level at edge: -67
```
